# Scale length of a double gate: is the insulator one uniform layer?

Take a symmetric double-gate transistor with body thickness $t_s$ and an insulator of thickness $t_i$ on each face. The scale length $\Lambda$ follows from matching body and insulator directly. Here that premise is dropped: a thin film of another permittivity lies between them.

## Where the assumption enters

Let $x$ run along the channel and $y$ across it, with $y=0$ at mid-body. Permittivities $\varepsilon$ are relative, and mobile charge is neglected. The deviation $\phi$ from the long-channel potential then obeys Laplace's equation in each layer and vanishes at the gates. A mode $\phi=Y(y)\,e^{-kx}$, with $k=\pi/\Lambda$, satisfies

$$(\varepsilon Y')'=-k^2\varepsilon Y .$$

Since $Y$ and $\varepsilon Y'$ are continuous, so is $q=-\varepsilon Y'/(kY)$ wherever $Y\neq0$. For even modes, $q=\varepsilon_s\tan(kt_s/2)$ at the body surface. At the inner face of the insulator, $q=\varepsilon_i\cot(kt_i)$.

The assumption enters when these two values are set equal:

$$\tan\frac{\pi t_i}{\Lambda}\,\tan\frac{\pi t_s}{2\Lambda}=\frac{\varepsilon_i}{\varepsilon_s}.$$

The longest $\Lambda$, called $\Lambda_0=\pi/k_0$, has both angles below $\pi/2$.

## First correction

Insert a film of thickness $\delta$ and permittivity $\varepsilon_f$ on both faces, keeping $t_s$ and $t_i$. Differentiating $q$ and using the mode equation gives, inside the film,

$$\frac{dq}{dy}=k\left(\varepsilon_f+\frac{q^2}{\varepsilon_f}\right).$$

To first order in $\delta$, the matching condition becomes

$$\varepsilon_i\cot(kt_i)-\varepsilon_s\tan\frac{kt_s}{2}=k_0\delta\left(\varepsilon_f+\frac{q_0^2}{\varepsilon_f}\right),\qquad q_0=\varepsilon_s\tan\frac{k_0t_s}{2}.$$

Expand the left side about $k_0$ and use $\Delta\Lambda/\Lambda_0=-\Delta k/k_0$:

$$\boxed{\frac{\Delta\Lambda}{\Lambda_0}=\frac{\delta\,(\varepsilon_f+q_0^2/\varepsilon_f)}{\dfrac{\varepsilon_i t_i}{\sin^2(k_0t_i)}+\dfrac{\varepsilon_s t_s}{2\cos^2(k_0t_s/2)}}}$$

The term $q_0^2/\varepsilon_f$ comes from the potential drop across the film, and $\varepsilon_f$ from the lateral field within it. Both are positive, so the added film lengthens $\Lambda$. At fixed $\delta$, their sum is smallest at $\varepsilon_f=q_0$.

## Size for 5 nm Si with 5 nm HfO₂

For Si, $\varepsilon_s=$ 11.7 (compiled value, Ioffe Institute, 300 K). The model assumes $\varepsilon_i=$ 20 for the HfO₂ layer, and a film with $\varepsilon_f=$ 4 and $\delta=$ 0.5 nm.

Because $t_i=t_s$, the double-angle formula solves the uncorrected condition:

$$\Lambda_0=\frac{\pi t_s}{2\arctan\sqrt{\varepsilon_i/(2\varepsilon_s+\varepsilon_i)}}=13.2\ \text{nm}.$$

| Quantity | Value |
|---|---|
| $q_0$ | 7.94 |
| $\Delta\Lambda/\Lambda_0$, first order | 6.24 % |
| $\Delta\Lambda/\Lambda_0$, finite film | 6.80 % |
| $\Lambda$ with finite film | 14.1 nm |

The finite-film row integrates the equation for $q$ without expanding in $\delta$:

$$\varepsilon_f\tan\left[\arctan\left(\frac{\varepsilon_s}{\varepsilon_f}\tan\frac{kt_s}{2}\right)+k\delta\right]=\varepsilon_i\cot(kt_i).$$

Counting the film only as a series capacitance keeps $q_0^2/\varepsilon_f$ and misses 20 % of the first-order correction.

At mid-channel, $x=L/2$, the mode has decayed by $e^{-\pi L/(2\Lambda)}$. For an assumed channel length $L=$ 20 nm, the finite film raises this factor from 0.0920 to 0.107, a relative increase of 16.4 %. In this model, a film one tenth as thick as the HfO₂ layer therefore weakens the gates' suppression of the source and drain modes.